**Resolution limit of Laplace DLTS**

Laplace DLTS turns a capacitance transient into a spectrum of emission rates. This page derives how far apart two rates must lie for a linear inversion to separate them, when neither the number of rates nor the sign of the spectrum is imposed.

**1. Premises and conventions**

- The baseline-free transient is a linear superposition of decays, known for all t > 0:
  S(t) = ∫₀^∞ g(s) e^(−st) ds.
- Here s is the emission rate divided by a fixed reference rate, and t is time multiplied by that reference rate. Both are pure numbers. A discrete trap j contributes A_j δ(s − s_j) to g.
- Fourier transforms are H(ω) = ∫ h(x) e^(−iωx) dx, with inverse h(x) = (1/2π) ∫ H(ω) e^(iωx) dω. Integrals without limits run from −∞ to ∞.
- Noise is additive. Its amplitude N(ω), defined in section 4, has the same magnitude η at every ω.

**2. Singular spectrum of the Laplace transform**

Write L for the Laplace transform and apply it to the power function p_ω(s) = s^(−1/2+iω), with ω real. Substituting v = st gives

(L p_ω)(t) = t^(−1/2−iω) ∫₀^∞ v^(−1/2+iω) e^(−v) dv = Γ(1/2 + iω) p_(−ω)(t).

The integral converges because v^(−1/2) is integrable at zero. A second application of L gives

L² p_ω = Γ(1/2 + iω) Γ(1/2 − iω) p_ω.

The kernel e^(−st) is real and symmetric in s and t, so L†L = L². The functions p_ω are therefore generalised eigenfunctions of L†L, and the square of the singular value is the factor in front. The reflection formula Γ(z)Γ(1 − z) = π/sin(πz), with z = 1/2 + iω, gives

|λ(ω)|² = |Γ(1/2 + iω)|² = π / sin(π/2 + iπω) = π / cosh(πω).

The singular values fall as |ω| grows and approach zero. Inversion divides by them, so it amplifies noise without bound at large |ω|.

**3. The same statement as a convolution**

Put s = e^x and t = e^(−y), and define

h(x) = √s g(s), d(y) = √t S(t).

With ds = e^x dx the transient becomes

d(y) = ∫ h(x) K(y − x) dx, K(u) = e^(−u/2) exp(−e^(−u)).

The transform of K follows from v = e^(−u):

∫ K(u) e^(−iωu) du = ∫₀^∞ v^(−1/2+iω) e^(−v) dv = Γ(1/2 + iω).

Hence D(ω) = Γ(1/2 + iω) H(ω). The variable ω is thus an ordinary angular frequency on the axis x = ln s.

A discrete rate s_j at x_j = ln s_j satisfies δ(s − s_j) = δ(x − x_j)/s_j. It therefore appears in h as b_j δ(x − x_j), with weight b_j = A_j/√s_j. Its transform b_j e^(−iωx_j) has the magnitude b_j at every ω.

**4. Noise cuts the spectrum**

The measured data are D(ω) + N(ω), where N(ω) is the Fourier transform of √t times the noise in S(t). Dividing by Γ(1/2 + iω) gives

H_rec(ω) = H(ω) + N(ω)/Γ(1/2 + iω).

Take two lines of equal weight b and define SNR = b/η. This SNR compares the amplitude of one line in the rate spectrum with the noise amplitude in the data. It is not the initial height of the transient divided by the noise of one sample.

The retention rule is to keep those ω at which the amplified noise does not exceed the amplitude of one line:

η/|Γ(1/2 + iω)| ≤ b, or π/cosh(πω) ≥ 1/SNR².

For π SNR² > 1 this selects the band |ω| ≤ ω_max, because cosh(πω) increases with |ω|. The edge is

ω_max = arccosh(π SNR²)/π.

**5. Image of one emission rate**

Set H_rec to zero outside the band. The noise-free part of the image of a line at x_j is then

(b/2π) ∫ from −ω_max to ω_max of e^(iω(x−x_j)) dω = b sin[ω_max(x − x_j)] / [π(x − x_j)].

Its maximum is b ω_max/π at x = x_j, and its first zeros lie at distance π/ω_max on either side.

The Rayleigh convention places the maximum of one line on the first zero of the other. The corresponding separation is

Δx_R = π/ω_max = π²/arccosh(π SNR²).

Since Δx = ln(s₁/s₂), the ratio of the two rates at this separation is

(s₁/s₂)_R = exp[π²/arccosh(π SNR²)].

For π SNR² ≫ 1, arccosh(π SNR²) approaches ln(2π SNR²). The resolution then improves with the logarithm of the SNR.

**6. When does a dip appear?**

At the Rayleigh separation each line contributes 2/π of its maximum at the midpoint. The sum there is 4/π times the value at either line position, so the midpoint is higher than the line positions and there is no dip between them.

To find where a dip starts, let the separation be Δx and put a = ω_max Δx/2. By symmetry both lines have the same curvature at the midpoint. Its sign is that of

d²/da² (sin a / a) = −F(a)/a³, F(a) = (a² − 2) sin a + 2a cos a.

Differentiation gives F′(a) = a² cos a, and F(0) = 0. So F rises from zero up to a = π/2 and falls from there to a = 3π/2. Since F(π) = −2π is negative, F has one zero a* between π/2 and π. Numerically, a* = 2.0816.

- For 0 < a < a* the midpoint is a maximum.
- For a* < a ≤ 3π/2 the midpoint is a minimum.

The dip therefore starts at

Δx_dip = 2a*/ω_max = 2π a*/arccosh(π SNR²).

Because a* > π/2, this is larger than Δx_R, by the factor 2a*/π = 1.325. For equal weights, exceeding the Rayleigh ratio is thus necessary for a dip at the midpoint, but not sufficient.

**7. From rate ratio to energy difference**

Let two electron traps emit at the same temperature T with a common prefactor B:

s_j = B exp(−E_j/kT),

where E_j is the activation energy. With E₂ > E₁,

ln(s₁/s₂) = (E₂ − E₁)/kT.

The two thresholds become

ΔE_R = π² kT / arccosh(π SNR²),

ΔE_dip = 2π a* kT / arccosh(π SNR²).

If the prefactors differ, ln(B₁/B₂) is added to the right side of the logarithmic relation, and the rate ratio no longer fixes the energy difference by itself.

**8. Illustration: Z1 and Z2 components in 4H-SiC**

Model the two components as electron traps with a common prefactor and equal weights b, both assumed. Equal weights mean that the transient amplitudes obey A₁/A₂ = √(s₁/s₂). Further assumed parameters are an energy difference of 20 meV and an SNR of 1000. The temperature is 300 K, so kT = 25.9 meV.

Band edge:
ω_max = arccosh(π SNR²)/π = 4.98.

Rayleigh threshold:
ln(s₁/s₂) = 0.631, a rate ratio of 1.88, or ΔE_R = 16.3 meV.

Dip threshold:
ln(s₁/s₂) = 0.836, a rate ratio of 2.31, or ΔE_dip = 21.6 meV.

Model pair:
ln(s₁/s₂) = ΔE/kT = 0.774, a rate ratio of 2.17.

The pair lies above the Rayleigh threshold but below the dip threshold, so the midpoint of its noise-free image is still a maximum. Setting ΔE_dip equal to the assumed energy difference and solving for the SNR gives the value at which the dip starts:

SNR_dip = √[cosh(2π a* kT/ΔE)/π] = 1870.

Under these premises, the model Z1 and Z2 components acquire a dip between them once the SNR is raised above this value at the same temperature.